# Meandering threshold of an isolated one-sided step with desorption: verification in Python

```python
"""
Result under test: an isolated step fed only from its lower terrace meanders
if and only if sigma > 2*Gamma/x_s (linear, quasi-static theory).

Symbols (lengths in x_s, rates in theta_eq/tau unless a unit is named):
  Gamma    capillary length = site area * step stiffness / kT
  x_s      desorption diffusion length = sqrt(D*tau)
  g        Gamma/x_s
  sigma    relative supersaturation F*tau/c_eq - 1
  q, s     ripple wavenumber times x_s, and sqrt(1+q^2)
  w        c/c_eq - 1, with c the adatom density
  delta    kinetic length of attachment divided by x_s (0 = local equilibrium)
  theta_eq equilibrium adatom coverage, tau adatom lifetime
The numerical side solves the diffusion problem on the curved terrace.
"""
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.optimize import brentq, minimize_scalar


def chebyshev(n):
    """Differentiation matrix on the Chebyshev points from 1 to -1."""
    x = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(n + 1)
    dx = x[:, None] - x[None, :]
    d = np.outer(c, 1 / c) / (dx + np.eye(n + 1))
    return d - np.diag(d.sum(axis=1))


NY, NX = 40, 7
CHEB = chebyshev(NY)
PHASE = 2 * np.pi * np.arange(NX) / NX
DIFF = np.subtract.outer(np.arange(NX), np.arange(NX))
FOURIER = np.zeros((NX, NX))
OFF = DIFF != 0
FOURIER[OFF] = 0.5 * (-1.0) ** DIFF[OFF] / np.sin(np.pi * DIFF[OFF] / NX)


def solved_rate(q, sigma, g, side=1, delta=0.0, width=12.0, eps=3e-4):
    """Ripple growth rate from the diffusion field on a curved terrace.
    side=+1: lower terrace, side=-1: upper terrace. The far edge is parallel
    to the step and lets no atoms through."""
    slope = -eps * q * np.sin(q * 0 + PHASE)
    curvature = eps * q**2 * np.cos(PHASE) / (1 + slope**2) ** 1.5
    d_y = np.kron(-2 / width * CHEB, np.eye(NX))
    d_phase = np.kron(np.eye(NY + 1), q * FOURIER)
    slopes = np.tile(slope, NY + 1)[:, None]
    grad_x = d_phase - side * slopes * d_y
    grad_z = side * d_y
    normal = side * (grad_z - slopes * grad_x)
    size = NX * (NY + 1)
    matrix = grad_x @ grad_x + grad_z @ grad_z - np.eye(size)
    rhs = -sigma * np.ones(size)
    root = np.sqrt(1 + slope**2)[:, None]
    matrix[:NX] = np.eye(size)[:NX] - delta * normal[:NX] / root
    rhs[:NX] = g * curvature
    matrix[-NX:] = normal[-NX:]
    rhs[-NX:] = 0.0
    w = np.linalg.solve(matrix, rhs)
    flux = normal[:NX] @ w
    return 2 * np.mean(flux * np.cos(PHASE)) / eps


def one_sided_rate(q, sigma, g):
    s = np.sqrt(1 + q**2)
    return (s - 1) * (sigma - g * s * (s + 1))


def two_sided_rate(q, sigma, g, d_low, d_up):
    s = np.sqrt(1 + q**2)
    gain_low = (s - 1) / ((1 + d_low * s) * (1 + d_low))
    gain_up = (s - 1) / ((1 + d_up * s) * (1 + d_up))
    smoothing = s / (1 + d_low * s) + s / (1 + d_up * s)
    return sigma * (gain_low - gain_up) - g * q**2 * smoothing


def two_sided_threshold(g, d_low, d_up):
    return 2 * g / (1 / (1 + d_low) - 1 / (1 + d_up))


def train_rate(q, sigma, g, width):
    """In-phase ripple of equal one-sided steps a distance width apart."""
    s = np.sqrt(1 + q**2)
    ch, sh = np.cosh(s * width), np.sinh(s * width)
    b = -sigma / (s * np.cosh(width))
    a = (g * q**2 - sigma * np.tanh(width) - b * sh) / ch
    return -sigma - s * (a * sh + b * ch)


def neutral_sigma(rate):
    """Zero of a rate that is linear in sigma."""
    r0, r1 = rate(0.0), rate(1.0)
    return -r0 / (r1 - r0)


def moving_residual(omega, q, sigma, g, theta):
    """Zero when omega (in 1/tau) solves the problem with step motion
    and adatom memory kept."""
    def decay(v, load):
        return (v + np.sqrt(v**2 + 4 * load)) / 2
    v = brentq(lambda u: u * (1 - theta) - theta * sigma * decay(u, 1.0),
               0.0, 1.0, xtol=1e-16)
    m = decay(v, 1.0)
    lam = decay(v, 1 + q**2 + omega)
    return (omega * (1 - theta) - v * theta * g * q**2
            + theta * sigma * m**2 - lam * theta * (sigma * m - g * q**2))


def moving_rate(q, sigma, g, theta):
    return brentq(moving_residual, -0.5, 0.5, args=(q, sigma, g, theta),
                  xtol=1e-15)


# Given lengths and round example parameters
Gamma, x_s = 0.5, 100.0                  # nm
T, a_site, tau, theta_eq = 950.0, 0.4, 0.1, 0.02   # K, nm, s, 1
sigma = 0.05
barrier = 0.2                            # eV, rough size of step-edge barrier
g = Gamma / x_s
area = a_site**2
kT = k_B * T / e_charge
D = x_s**2 / tau
sigma_c = 2 * g

# Dispersion relation against the solved diffusion field
worst = 0.0
for q in (0.3, 1.0, 1.6, 2.5, 4.0):
    for sig in (0.0, 0.02, 0.05):
        exact = one_sided_rate(q, sig, g)
        error = abs(solved_rate(q, sig, g) - exact)
        assert error < 1e-3 * abs(exact) + 1e-7, (q, sig, error)
        worst = max(worst, error)

# Both sides of the threshold, from the solved field alone
below = solved_rate(0.1, 0.95 * sigma_c, g)
above = solved_rate(0.1, 1.05 * sigma_c, g)
assert below < 0 < above
for q in (0.2, 0.5, 1.0, 3.0):
    assert solved_rate(q, 0.99 * sigma_c, g) < 0
solved_threshold = neutral_sigma(lambda x: solved_rate(0.05, x, g))
assert abs(solved_threshold / sigma_c - 1) < 5e-3   # finite q: about 0.2 %

# Band edge and fastest wave
s_edge = (-1 + np.sqrt(1 + 4 * sigma / g)) / 2
q_edge = np.sqrt(s_edge**2 - 1)
s_fast = np.sqrt((1 + sigma / g) / 3)
q_fast = np.sqrt(s_fast**2 - 1)
edge_num = brentq(lambda q: solved_rate(q, sigma, g), 1.8, 4.0, xtol=1e-7)
fast_num = minimize_scalar(lambda q: -solved_rate(q, sigma, g),
                           bounds=(0.5, 2.5), method="bounded").x
assert abs(edge_num / q_edge - 1) < 1e-3
assert abs(fast_num / q_fast - 1) < 5e-3

# Attachment from both terraces
for q, d_low, d_up in ((1.0, 0.3, 2.0), (2.0, 0.0, 0.5)):
    both = (solved_rate(q, sigma, g, 1, d_low)
            + solved_rate(q, sigma, g, -1, d_up))
    exact = two_sided_rate(q, sigma, g, d_low, d_up)
    assert abs(both - exact) < 1e-3 * abs(exact) + 1e-7
both_threshold = neutral_sigma(
    lambda x: solved_rate(0.05, x, g, 1, 0.3)
    + solved_rate(0.05, x, g, -1, 2.0))
assert abs(both_threshold / two_sided_threshold(g, 0.3, 2.0) - 1) < 1e-2

# Finite step-edge barrier at the example temperature
d_up = a_site * (np.exp(barrier / kT) - 1) / x_s
sigma_barrier = two_sided_threshold(g, 0.0, d_up)
q_grid = np.linspace(0.02, 5, 250)
lowest = min(neutral_sigma(lambda x: two_sided_rate(q, x, g, 0.0, d_up))
             for q in q_grid)
assert abs(lowest / sigma_barrier - 1) < 2e-3
rate_barrier = two_sided_rate(q_fast, sigma, g, 0.0, d_up) * theta_eq / tau
d_needed = brentq(lambda d: two_sided_threshold(g, 0.0, d) / sigma_c - 1.1,
                  1.0, 100.0)
barrier_needed = kT * np.log(1 + d_needed * x_s / a_site)
# Slow attachment on the lower side: kinetic length of one site
d_low = a_site / x_s
sigma_slow = 2 * g * (1 + d_low)
slow_num = neutral_sigma(lambda x: solved_rate(0.05, x, g, 1, 0.3))
assert abs(slow_num / (2 * g * 1.3) - 1) < 1e-2

# Neighbouring steps
spacing = 300.0                          # nm
width = spacing / x_s
for q in (0.5, 1.6):
    exact = train_rate(q, sigma, g, width)
    solved = solved_rate(q, sigma, g, width=width)
    assert abs(solved - exact) < 1e-3 * abs(exact) + 1e-7
sigma_train = min(neutral_sigma(lambda x: train_rate(q, x, g, width))
                  for q in q_grid)

# Step motion and adatom memory
rate_fast = one_sided_rate(q_fast, sigma, g)
thin = moving_rate(q_fast, sigma, g, 1e-5) / 1e-5
assert abs(thin / rate_fast - 1) < 1e-3
rate_moving = moving_rate(q_fast, sigma, g, theta_eq) / theta_eq
sigma_moving = brentq(lambda x: moving_residual(0.0, 1e-3, x, g, theta_eq),
                      0.5 * sigma_c, 2 * sigma_c)

# Edge diffusion: edge-site occupation 0.1, mobility as on the terrace
edge_occupation = 0.1
omega = rate_fast * theta_eq / tau
k_fast = q_fast / x_s
edge_damping = area * edge_occupation / a_site * D * Gamma * k_fast**4

# Island nucleation barrier in kT
drive = np.log(1 + sigma)
radius = Gamma / drive
island = np.pi * Gamma**2 / (area * drive)
peak = minimize_scalar(
    lambda r: -(2 * np.pi * r * Gamma - np.pi * r**2 * drive) / area,
    bounds=(0.1, 100.0), method="bounded")
assert abs(-peak.fun / island - 1) < 1e-6
assert abs(peak.x / radius - 1) < 1e-3

speed = theta_eq * sigma * x_s / tau
print(f"capillary length Gamma = {Gamma:.2f} nm")
print(f"desorption diffusion length x_s = {x_s:.0f} nm")
print(f"ratio g = Gamma/x_s = {g:.4f}")
print(f"threshold sigma_c = {sigma_c:.4f} = {100*sigma_c:.2f} percent")
print(f"threshold from solved field, q=0.05: {solved_threshold:.5f}")
print(f"solved rate at 0.95 sigma_c, q=0.1: {below:.3e} theta_eq/tau")
print(f"solved rate at 1.05 sigma_c, q=0.1: {above:.3e} theta_eq/tau")
print(f"largest dispersion error: {worst:.1e} theta_eq/tau")
print(f"temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"site spacing = {a_site:.2f} nm, site area = {area:.3f} nm^2")
print(f"implied step stiffness = {Gamma*kT/area:.3f} eV/nm")
print(f"adatom lifetime = {tau:.2f} s, D = {D:.2e} nm^2/s")
print(f"equilibrium coverage = {theta_eq:.3f}")
print(f"flux at equilibrium = {theta_eq/tau:.4f} monolayer/s")
print(f"flux at threshold = {theta_eq*(1+sigma_c)/tau:.4f} monolayer/s")
print(f"example supersaturation sigma = {sigma:.3f}")
print(f"example flux = {theta_eq*(1+sigma)/tau:.4f} monolayer/s")
print(f"step speed = {speed:.3f} nm/s")
print(f"band edge: s = {s_edge:.4f}, q = {q_edge:.4f}")
print(f"band edge q from solved field = {edge_num:.4f}")
print(f"shortest unstable wavelength = {2*np.pi*x_s/q_edge:.1f} nm")
print(f"fastest wave: s = {s_fast:.4f}, q = {q_fast:.4f}")
print(f"fastest q from solved field = {fast_num:.4f}")
print(f"fastest wavelength = {2*np.pi*x_s/q_fast:.1f} nm")
print(f"its scaled rate = {rate_fast:.5f} theta_eq/tau")
print(f"its growth rate = {omega:.3e} 1/s")
print(f"its e-folding time = {1/omega:.1f} s")
print(f"step advance per e-folding = {speed/omega:.1f} nm")
print(f"step-edge barrier tried = {barrier:.2f} eV")
print(f"its upper kinetic length = {d_up*x_s:.2f} nm")
print(f"quasi-static threshold with that barrier = {sigma_barrier:.4f}")
print(f"rate at fastest q with that barrier = {rate_barrier:.3e} 1/s")
print(f"kinetic length for 10 percent shift = {d_needed*x_s:.0f} nm")
print(f"barrier for 10 percent shift = {barrier_needed:.3f} eV")
print(f"threshold, lower kinetic length {a_site} nm = {sigma_slow:.5f}")
print(f"one-sided threshold with step motion = {sigma_moving:.7f}")
print(f"rate change, motion and memory = "
      f"{100*(rate_moving/rate_fast-1):.2f} percent")
print(f"threshold, in-phase steps {spacing:.0f} nm apart = {sigma_train:.5f}")
print(f"edge-site occupation assumed = {edge_occupation:.2f}")
print(f"edge-diffusion damping at fastest q = {edge_damping:.2e} 1/s")
print(f"edge damping / growth rate = {100*edge_damping/omega:.1f} percent")
print(f"critical island radius = {radius:.2f} nm")
print(f"island nucleation barrier = {island:.1f} kT")
print("checks complete")
```

It prints:

```
capillary length Gamma = 0.50 nm
desorption diffusion length x_s = 100 nm
ratio g = Gamma/x_s = 0.0050
threshold sigma_c = 0.0100 = 1.00 percent
threshold from solved field, q=0.05: 0.01002
solved rate at 0.95 sigma_c, q=0.1: -2.868e-06 theta_eq/tau
solved rate at 1.05 sigma_c, q=0.1: 2.120e-06 theta_eq/tau
largest dispersion error: 2.5e-07 theta_eq/tau
temperature = 950 K, kT = 0.0819 eV
site spacing = 0.40 nm, site area = 0.160 nm^2
implied step stiffness = 0.256 eV/nm
adatom lifetime = 0.10 s, D = 1.00e+05 nm^2/s
equilibrium coverage = 0.020
flux at equilibrium = 0.2000 monolayer/s
flux at threshold = 0.2020 monolayer/s
example supersaturation sigma = 0.050
example flux = 0.2100 monolayer/s
step speed = 1.000 nm/s
band edge: s = 2.7016, q = 2.5097
band edge q from solved field = 2.5097
shortest unstable wavelength = 250.4 nm
fastest wave: s = 1.9149, q = 1.6330
fastest q from solved field = 1.6330
fastest wavelength = 384.8 nm
its scaled rate = 0.02021 theta_eq/tau
its growth rate = 4.042e-03 1/s
its e-folding time = 247.4 s
step advance per e-folding = 247.4 nm
step-edge barrier tried = 0.20 eV
its upper kinetic length = 4.20 nm
quasi-static threshold with that barrier = 0.2479
rate at fastest q with that barrier = -8.809e-03 1/s
kinetic length for 10 percent shift = 1000 nm
barrier for 10 percent shift = 0.641 eV
threshold, lower kinetic length 0.4 nm = 0.01004
one-sided threshold with step motion = 0.0099980
rate change, motion and memory = 2.21 percent
threshold, in-phase steps 300 nm apart = 0.01005
edge-site occupation assumed = 0.10
edge-diffusion damping at fastest q = 1.42e-04 1/s
edge damping / growth rate = 3.5 percent
critical island radius = 10.25 nm
island nucleation barrier = 100.6 kT
checks complete
```
